# Dimensional Scaling of the Direct Band-to-Band Tunnelling Prefactor

## 1. One dimension: a chain in a field

Take a chain with a filled valence band and an empty conduction band separated by a direct gap \(E_g\). Near the gap let the bands be

\[
E_\pm(k_x)=\pm\sqrt{(E_g/2)^2+(\hbar v k_x)^2}.
\]

A uniform field of magnitude \(F\) acts along the chain. With \(q>0\) the elementary charge, choose the direction of \(x\) so that the force on an electron is \(+qF\). Then

\[
\hbar\,\frac{dk_x}{dt}=qF .
\]

Every occupied state moves along the \(k_x\) axis at the same rate. On reaching \(k_x=0\), where the bands are closest, an electron either stays in the valence band or passes to the conduction band with probability \(P\), leaving a hole.

On a length \(L\) the allowed \(k_x\) are spaced by \(2\pi/L\), so \((L/2\pi)(qF/\hbar)\) states per spin pass \(k_x=0\) per unit time. Dividing by \(L\) and including the spin factor \(g=2\),

\[
G_1=g\,\frac{qF}{2\pi\hbar}\,P .
\]

The first power of \(F\) is the rate at which the field brings electrons to the gap. In two and three dimensions this factor remains, and each transverse direction adds a factor that measures how many transverse momenta can tunnel.

## 2. The model with transverse momentum

The symmetric, isotropic two-band Hamiltonian with spin is

\[
H=\frac{E_g}{2}\beta+\hbar v(k_x\alpha_x+k_y\alpha_y+k_z\alpha_z),
\]

where the four \(4\times4\) Hermitian matrices square to one and anticommute with each other. In a sheet \(k_z\) is absent; in a wire \(k_y\) and \(k_z\) are absent. In those cases \(E_g\) means the gap after confinement.

The velocity follows from the reduced mass \(m_r\), defined by the vertical separation of the bands at small \(k\):

\[
2\sqrt{\frac{E_g^2}{4}+\hbar^2v^2k^2}\simeq E_g+\frac{2\hbar^2v^2k^2}{E_g}
\equiv E_g+\frac{\hbar^2k^2}{2m_r}
\;\Rightarrow\; v=\frac12\sqrt{\frac{E_g}{m_r}} .
\]

The field leaves \(\mathbf k_\perp=(k_y,k_z)\) unchanged. Collect the constant terms in \(M=(E_g/2)\beta+\hbar v(k_y\alpha_y+k_z\alpha_z)\). Its cross terms cancel by anticommutation, so

\[
M^2=a^2,\qquad a^2=\frac{E_g^2}{4}+\hbar^2v^2k_\perp^2 .
\]

\(M\) also anticommutes with \(\alpha_x\). If \(|j\rangle\) has \(\alpha_x=+1\), then \((M/a)|j\rangle\) has \(\alpha_x=-1\). There are two such \(|j\rangle\), and in each pair \(\{|j\rangle,(M/a)|j\rangle\}\) the Hamiltonian is

\[
H_2=\begin{pmatrix}\hbar v k_x & a\\ a&-\hbar v k_x\end{pmatrix}.
\]

The problem is thus two copies of the chain problem, one per spin, with \(E_g/2\) replaced by \(a\). Transverse momentum acts as an enlarged gap \(2a\).

## 3. The tunnelling probability

**The barrier picture.** At total energy zero the local band energy is \(qFx\), so \((qFx)^2=a^2+\hbar^2v^2k_x^2\). For \(|qFx|<a\) the wave number is imaginary, \(k_x=i\kappa\), with \(\hbar v\kappa=\sqrt{a^2-(qFx)^2}\). The decay exponent is the area of a half-ellipse:

\[
2\int_{-a/qF}^{a/qF}\kappa\,dx
=\frac{2}{\hbar v}\,\frac{\pi}{2}\,a\,\frac{a}{qF}
=\frac{\pi a^2}{\hbar v qF}.
\]

This gives the exponent but not the factor in front, which the time-dependent problem supplies.

**The exact crossing.** Put \(k_x=qFt/\hbar\), \(r=vqF/\hbar\) and \(\Delta=a/\hbar\). The amplitudes obey

\[
i\dot A=rtA+\Delta B,\qquad i\dot B=-rtB+\Delta A .
\]

State \(A\) has the lower energy at \(t\to-\infty\) and the higher one at \(t\to+\infty\). Remaining in \(A\) therefore means tunnelling. Write \(A=u\,e^{-irt^2/2}\), \(B=w\,e^{irt^2/2}\):

\[
i\dot u=\Delta w\,e^{irt^2},\qquad i\dot w=\Delta u\,e^{-irt^2}.
\]

Differentiating the first and eliminating \(w\) gives

\[
\ddot u-2irt\,\dot u+\Delta^2u=0 .
\]

Differentiate once more, with \(y=\dot u\):

\[
\ddot y-2irt\,\dot y+(\Delta^2-2ir)y=0 .
\]

Try \(y=\int_0^\infty f(\omega)e^{i\omega t}d\omega\). Since \(te^{i\omega t}=-i\,\partial_\omega e^{i\omega t}\), integration by parts turns \(t\dot y\) into \(-\int(\omega f)'e^{i\omega t}d\omega\). The equation becomes

\[
2ir\,\omega f'+(\Delta^2-\omega^2)f=0
\;\Rightarrow\;
f=\omega^{i\nu}e^{-i\omega^2/4r},\quad \nu=\frac{\Delta^2}{2r}.
\]

The boundary term \(\omega fe^{i\omega t}\) vanishes at \(\omega=0\), and at infinity if the path is tilted slightly below the real axis.

The second-order equation returns \(u\):

\[
\Delta^2u=2irt\,y-\dot y=\int_0^\infty i(2rt-\omega)f\,e^{i\omega t}d\omega .
\]

For large \(|t|\) the endpoint \(\omega=0\) contributes

\[
y\simeq\int_0^\infty\omega^{i\nu}e^{i\omega t}d\omega
=\Gamma(1+i\nu)(-it)^{-1-i\nu},
\]

with the path turned into the half-plane where \(e^{i\omega t}\) decays. For \(t>0\) there is also a stationary point at \(\omega=2rt\). There the factor \(2rt-\omega\) vanishes, so its contribution to \(u\) falls as \(1/t\). Hence

\[
u\to-\frac{2r}{\Delta^2}\Gamma(1+i\nu)(-it)^{-i\nu},\qquad
\left|(-it)^{-i\nu}\right|=e^{-(\pi\nu/2)\,\mathrm{sgn}\,t},
\]

because \(-it=|t|e^{-i(\pi/2)\mathrm{sgn}\,t}\). At \(t\to-\infty\), \(\dot u\to0\), so \(w\to0\): the electron starts in the valence band, as required. The ratio of final to initial \(|u|^2\) is

\[
P=e^{-2\pi\nu}=\exp\!\left(-\frac{\pi a^2}{\hbar v qF}\right).
\]

The exponent is the barrier action and the factor in front is one, at any field within this model. Sweeping the four-component Hamiltonian numerically for three transverse momenta reproduced \(P\) with a largest relative error of \(0.04\%\).

## 4. Integration over transverse momentum

Insert \(a^2\):

\[
P(k_\perp)=e^{-B/F}\exp\!\left(-\frac{\pi\hbar v k_\perp^2}{qF}\right),
\]

\[
B=\frac{\pi E_g^2}{4q\hbar v}
=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2q\hbar}.
\]

The second form of \(B\) uses \(1/v=2\sqrt{m_r/E_g}\). The dependence on \(k_\perp\) is Gaussian without expanding a square root, because the action contains \(a^2\) and not \(a\). The probability falls by \(1/e\) at

\[
k_0=\sqrt{\frac{qF}{\pi\hbar v}} .
\]

A larger field admits a wider range of transverse momenta, in proportion to \(F^{1/2}\).

Per unit transverse length the number of states in \(dk\) is \(dk/2\pi\). Each transverse direction therefore contributes

\[
\int_{-\infty}^{\infty}\frac{dk}{2\pi}e^{-k^2/k_0^2}
=\frac{\sqrt\pi\,k_0}{2\pi}
=\frac{1}{2\pi}\sqrt{\frac{qF}{\hbar v}} .
\]

The Gaussian factorizes in \(k_y\) and \(k_z\), so for \(d\) dimensions

\[
\boxed{G_d=g\frac{qF}{2\pi\hbar}
\left[\frac{1}{2\pi}\sqrt{\frac{qF}{\hbar v}}\right]^{d-1}e^{-B/F}}
\]

The prefactor scales as \(F\cdot F^{(d-1)/2}=F^{(d+1)/2}\): powers \(1\), \(3/2\) and \(2\). The unit of \(G_d\) is pairs per time and per length, area or volume.

If the transverse velocity is \(v_\perp\neq v\), the Gaussian exponent becomes \(\pi\hbar v_\perp^2k_\perp^2/(vqF)\) and the bracket becomes \(\sqrt{qFv/\hbar}/(2\pi v_\perp)\). The constant changes and the power does not.

**Direct count.** The result can be tested without using \(P\). A filled valence band was evolved numerically under the Hamiltonian, and the growth of the conduction-band population between two later times gave the rate. For \(qF\hbar v/(E_g/2)^2=0.6\), \(0.8\) and \(1.2\), the rates in all three dimensions agreed with \(G_d\) within \(0.2\%\). After division by \(e^{-B/F}\), the powers between the lowest and highest field were \(0.999\), \(1.500\) and \(2.001\).

**Power and slope.** The logarithmic slope of the whole rate is

\[
\frac{d\ln G_d}{d\ln F}=\frac{d+1}{2}+\frac BF ,
\]

since \(d(-B/F)/d\ln F=B/F\). When \(B\gg F\) the exponential governs the field dependence, and over a narrow range of fields an error of about \(F/2\) in \(B\) can pass for a change of \(1/2\) in the power. In the example below, that is \(9\%\) of \(B\). Reading the power from data needs either an independent value of \(B\) or accurate data over a wide range of fields.

## 5. The other three-dimensional constant

For \(d=3\) and \(g=2\),

\[
G_3=\frac{q^2F^2}{4\pi^3\hbar^2v}e^{-B/F}
=\frac{q^2F^2\sqrt{m_r}}{2\pi^3\hbar^2\sqrt{E_g}}\,e^{-B/F}.
\]

Kane's form has \(1/(18\pi)\) in place of \(1/(2\pi^3)\), larger by \(\pi^2/9\). The factor comes from treating the interband transition to first order.

Let \(s=\hbar vk_x/a\) and \(\lambda=a^2/(\hbar vqF)\), so that \(P=e^{-\pi\lambda}\). The eigenvectors of \(H_2\) rotate through half the angle \(\phi\), where \(\cot\phi=s\). Their coupling per unit \(s\) has magnitude \(\tfrac12|d\phi/ds|=\tfrac12/(1+s^2)\). The energy difference \(2a\sqrt{1+s^2}\), with \(dt=a\,ds/(vqF)\), gives the phase \(2\lambda\int\sqrt{1+s^2}\,ds\). With \(s=\sinh z\) the first-order amplitude is

\[
C=\frac12\int_{-\infty}^{\infty}\frac{dz}{\cosh z}\,
e^{i\lambda(z+\frac12\sinh2z)} .
\]

For large \(\lambda\), move the path up to just below \(z=i\pi/2\) and set \(z=i\pi/2+\zeta\). Near that point \(\cosh z\simeq i\zeta\) and \(z+\frac12\sinh2z\simeq i\pi/2-\frac23\zeta^3\). Then

\[
C\simeq\frac{e^{-\pi\lambda/2}}{2i}\int\frac{d\zeta}{\zeta}\,e^{-2i\lambda\zeta^3/3}
=\frac{e^{-\pi\lambda/2}}{2i}\left(i\pi-\frac{i\pi}{3}\right)
=\frac\pi3e^{-\pi\lambda/2}.
\]

Here \(i\pi\) comes from the half-circle below the pole. The principal value gives \(-2i\int_0^\infty\sin(2\lambda\zeta^3/3)\,d\zeta/\zeta=-2i\cdot\frac13\cdot\frac\pi2\). Thus \(|C|^2\to(\pi^2/9)P\).

Numerical evaluation gives a ratio of \(1.097\) at \(\lambda=10^4\), as expected. For the example below at \(k_\perp=0\), where \(\lambda=B/(\pi F)=1.745\), it is \(1.29\). The first-order factor therefore depends on field at finite field, and its rate follows the pure power only in the weak-field limit.

## 6. Worked example

The inputs are rough values in the regime of a direct-gap InGaAs tunnel transistor: \(E_g=0.75\) eV, \(m_r=0.022\,m_0\) (\(m_0\) is the free-electron mass) and \(F=1\) MV/cm \(=0.1\) V/nm. They give \(v=1.224\times10^8\) cm/s and \(\hbar v=0.8059\) eV nm. The same gap and mass are used in all three dimensions, to isolate the effect of counting.

The tunnelling field and probability are

\[
B=\frac{\pi(0.75)^2}{4(0.8059)}\ \text{V/nm}=5.48\ \text{MV/cm},\qquad
e^{-5.482}=0.00416 .
\]

The barrier length is \(E_g/(qF)=7.5\) nm. The transverse scale is \(k_0=\sqrt{0.1/(\pi\times0.8059)}=0.199\) nm\(^{-1}\), where each band edge has moved by 33 meV.

With \(\hbar=\hbar v/v=6.58\times10^{-16}\) eV s,

\[
G_1=2\,\frac{0.1}{2\pi(6.58\times10^{-16})}(0.00416)
\simeq2.01\times10^{11}\ \text{nm}^{-1}\text{s}^{-1},
\]

or \(2.01\times10^{18}\) cm\(^{-1}\)s\(^{-1}\). Each transverse direction multiplies this by \(0.0561\) nm\(^{-1}=5.61\times10^5\) cm\(^{-1}\):

\[
G_2=1.13\times10^{24}\ \text{cm}^{-2}\text{s}^{-1},\qquad
G_3=6.32\times10^{29}\ \text{cm}^{-3}\text{s}^{-1}.
\]

Doubling the field to 2 MV/cm raises \(G_3\) by a factor of 62. The exponential supplies \(e^{2.741}=15.5\) and the prefactor \(2^2=4\). For the wire the prefactor supplies 2, for the sheet \(2^{3/2}=2.83\). The full slopes at 1 MV/cm are \(6.5\), \(7.0\) and \(7.5\), mostly from \(B/F\).

**Current.** In a junction, let the source valence-band edge lie \(W=0.3\) eV above the drain conduction-band edge. Pairs with energies in this window originate over a length \(W/(qF)=3\) nm. Multiplying \(qG_d\) by it gives, for the bulk junction,

\[
J=(1.602\times10^{-19})(6.32\times10^{29})(3\times10^{-7})
\simeq3.0\times10^4\ \text{A/cm}^2 .
\]

The sheet carries \(5.4\) µA/µm and the wire \(0.097\) µA. At fixed \(W\) the source length shrinks as \(1/F\), so the prefactor of the current has one power of \(F\) fewer than that of \(G_d\).

## 7. When the power changes

**A finite energy window.** Measure the energy \(E\) from the drain conduction-band edge. Transverse motion costs \(a-E_g/2\) in each band, so both sides have propagating states only if

\[
a-\frac{E_g}{2}\le m,\qquad m=\min(E,W-E).
\]

Squaring \(a\le m+E_g/2\) gives \((\hbar vk_\perp)^2\le m^2+E_gm\equiv(\hbar vk_m)^2\). As a simple estimate, keep \(P\) unchanged inside this limit and set it to zero outside. The transverse integrals are then reduced by \(\mathrm{erf}(k_m/k_0)\) for the sheet and \(1-e^{-k_m^2/k_0^2}\) for the bulk, averaged over \(E\).

For \(W=0.3\) eV these factors are \(0.89\) and \(0.79\), and the local prefactor powers fall from \(1.5\) and \(2\) to \(1.39\) and \(1.76\). For a very narrow window, \(k_m\ll k_0\), the factors become proportional to \(k_m/k_0\propto F^{-1/2}\) and \(k_m^2/k_0^2\propto F^{-1}\). Under this sharp cutoff all three powers are then 1, because the window and not the field limits the transverse momenta.

The cutoff ignores the behaviour of the waves near a band edge, which depends on how the field ends. If the uniform field stops abruptly at flat regions on both sides, the two-band wave equation gives current factors of \(1.29\), \(1.19\) and \(1.08\) for the wire, sheet and bulk at \(W=0.3\) eV, and for a very narrow window the powers fall well below 1. The cutoff values are therefore only rough estimates for a real junction.

**Confinement.** In a film of thickness \(\ell\), take the transverse momenta as \(n\pi/\ell\), \(n=1,2,\dots\), a rough hard-wall rule. The integral for that direction is replaced by

\[
\frac1\ell\sum_{n\ge1}e^{-(n\pi/\ell k_0)^2}
\;\longrightarrow\;\int_0^\infty\frac{dk}{\pi}e^{-k^2/k_0^2}
\qquad(\ell k_0\gg1),
\]

which equals the full-line integral with \(dk/2\pi\). This is how the sheet law turns into the bulk law.

At 100 nm the sum is \(0.91\) of the integral. At 10 nm it is \(0.15\): the gap has grown from \(0.75\) to \(0.90\) eV, and the lowest subband carries a factor \(0.082\). If \(0.75\) eV were the bulk gap of a 10 nm film, the sheet current above would, under this rule, be multiplied by \(0.082\) at fixed \(W\). The rule overstates the confinement. In the two-band Hamiltonian, walls of infinite gap impose \(\tan k\ell=-2\hbar vk/E_g\), which at 10 nm gives a gap of \(0.86\) eV, a lowest-subband factor of \(0.17\) and a sum of \(0.31\) of the integral (\(0.93\) at 100 nm). Symmetric walls with a gap of \(1.46\) eV raise the lowest-subband factor to \(0.26\). At fixed band bending the wider gap would also narrow the window and lower the current further.

**The heavy valence band.** The two-band model omits it. To estimate its effect, couple one conduction state to two \(p\)-like valence states with strengths \(\hbar vk_x\) and \(\hbar vk_\perp\), without spin-orbit coupling. At \(k_\perp=0\) the second \(p\) state is uncoupled; at \(k_\perp\neq0\) it opens another path.

At 1 MV/cm the computed light-band rate agrees with the two-band rate within \(0.1\%\), while the total rises by factors of \(1.25\) in the sheet and \(1.53\) in the bulk. Between \(0.9\) and \(1.1\) MV/cm the local powers rise by about \(0.06\) and \(0.12\). These are small differences of sweep results, and a shorter sweep over a narrower field step moves them by about \(0.03\). The powers \(3/2\) and \(2\) are therefore exact for the two-band model, not for this three-state model.

**Other band terms.** An energy \(c(\mathbf k)\) common to both bands multiplies the state by a phase and leaves \(P\) unchanged, so mass asymmetry from such a term does not change the uniform-field rate. A remote-band term that widens the gap does. Adding \(3\hbar^2k^2/(2m_0)\) to the half-gap, at fixed \(E_g\) and \(m_r\), lowers the probability at \(k_\perp=0\) by about \(1\%\).

## 8. Beside a real tunnel transistor

A gap near \(0.75\) eV and a peak field of order 1 MV/cm are reasonable rough values for an InGaAs tunnel junction. The ideal current density \(3\times10^4\) A/cm² is a model value, not a measured one. For the bulk junction the sharp-cutoff estimate of the finite window multiplies it by \(0.79\) (an abrupt end to the field would give \(1.08\) instead), and the heavy band, in the estimate above, by \(1.53\). With a spin-orbit splitting of \(0.33\) eV, at the same gap and reduced mass, the valence bands together give about \(1.49\) instead. Both values treat the heavy band as flat, so its finite mass is not included. At 300 K, with the two Fermi levels at the window edges and all energies weighted equally, thermal occupation gives a factor \(0.88\). These corrections were computed separately and need not simply multiply.

Real junctions also break the assumption of a uniform field. A full treatment needs the potential profile, but the sensitivity is clear: a uniform field \(10\%\) higher multiplies \(G_3\) by \(1.1^2e^{5.482(1-1/1.1)}\simeq2.0\). An uncertain field can thus matter more than the window or occupation corrections.

The largest kinetic energy available after tunnelling is \(W=0.4E_g\), too little for a carrier to create a second pair across the gap without further energy. Phonon-assisted and trap-assisted tunnelling are outside the model and have not been estimated; where they dominate, as they may when direct tunnelling is weak, these powers do not describe the current. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
TESTS (dimensionless; lists are d = 1, 2, 3)
forces used in pair counting: 0.6  0.8  1.2
prefactor powers from counting: 0.9992  1.5001  2.0010
largest relative error, counted rates: 1.7e-03
largest relative error, 4-component sweep: 3.6e-04
first-order/exact probability, weak field: 1.0973
pi^2/9: 1.0966
first-order/exact probability, example: 1.2857
EXAMPLE (rough InGaAs-like inputs)
gap Eg: 0.75 eV
reduced mass m_r: 0.022 m0
field F: 1 MV/cm
energy window W: 0.3 eV
temperature: 300 K
hbar v: 0.8059 eV nm
velocity v: 1.224e+08 cm/s
B: 5.482 MV/cm
B/F: 5.482
P at zero side momentum: 0.004161
tunnel length Eg/(qF): 7.5 nm
1/e side momentum: 0.1987 1/nm
side energy per band at that momentum: 32.77 meV
factor per side direction: 0.05606 1/nm
G1, G2, G3 at 0.5 MV/cm: 4.186e+15  1.659e+21  6.578e+26 cm^-d s^-1
G1, G2, G3 at 1.0 MV/cm: 2.012e+18  1.128e+24  6.324e+29 cm^-d s^-1
G1, G2, G3 at 2.0 MV/cm: 6.239e+19  4.946e+25  3.922e+31 cm^-d s^-1
full log slopes of G at F: 6.482  6.982  7.482
pair source length W/(qF): 3 nm
wire current, ideal: 0.09671 uA
sheet current, ideal: 5.422 uA/um
bulk current density, ideal: 3.04e+04 A/cm^2
NEGLECTED EFFECTS
finite-window current factors: 1  0.8927  0.7895
prefactor powers with that window: 1  1.387  1.756
powers for a very narrow window: 1  1  1
thermal occupation factor: 0.8805
film thickness: 10 nm
film gap from bulk gap: 0.9049 eV
lowest-subband probability factor: 0.08219
film subband sum / bulk integral: 0.1467
same ratio at 100 nm: 0.9108
remote curvature coefficient: 3 hbar^2/(2 m0)
remote-band probability factor: 0.991
light-band rate / two-band rate, d=2,3: 0.9998  0.9998
with heavy band / two-band rate, d=2,3: 1.247  1.535
heavy-band change of power, d=2,3: 0.06416  0.1229
largest carrier energy W / gap: 0.4
```
